# Parratt Recursion for Graded Mo/Si Mirrors with Intermixed Interfaces: a program that tests the result

```python
"""
Result under test: Parratt's recursion gives the exact reflection and
transmission of a layered mirror; R + T = 1 without loss; and Gaussian
intermixing (standard deviation sigma) lowers the peak of a deep periodic
mirror to R = exp(-2 eta), where
  sinh(eta) = sqrt(mean_eps''^2 - w^2 eps1''^2) / (w |eps1|),
  w = exp(-G^2 sigma^2 / 2), G = 2 pi / period,
in the two-wave model. eps = n^2 is the permittivity, eps1 its first Fourier
coefficient for sharp interfaces, '' the imaginary part. Time factor
exp(-i omega t), so absorption means Im(n) > 0. All lengths are in nm.
The indices are rounded model inputs for Mo and Si, without dispersion.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.special import ndtr

N_MO, N_SI = 0.925 + 0.006j, 0.999 + 0.002j
EPS_MO, EPS_SI = N_MO**2, N_SI**2
PERIOD, MO_FRACTION, PAIRS, DRIFT = 7.0, 0.4, 40, 0.04
ANGLE, WAVELENGTH, SIGMA = np.radians(6.0), 13.5, 0.7
BUFFER = 5.0  # part of the Si substrate that may contain mixed-in Mo
SCAN = np.linspace(12.6, 14.4, 361)


def parratt(wavelength, stack, angle=ANGLE, pol="s", sigma=0.0):
    """Amplitudes r, t. stack = (permittivities with both outer media,
    thicknesses of inner layers). sigma damps all but the top interface."""
    eps, thickness = stack
    eps = np.asarray(eps, complex)
    k0 = 2 * np.pi / np.asarray(wavelength, float)
    s = np.sqrt(eps - np.sin(angle)**2)
    q = s if pol == "s" else s / eps
    fresnel = (q[:-1] - q[1:]) / (q[:-1] + q[1:])
    d = np.append(thickness, 0.0)
    rho = np.zeros_like(k0, dtype=complex)
    tau = np.ones_like(k0, dtype=complex)
    for j in range(len(eps) - 2, -1, -1):
        phase = np.exp(1j * k0 * s[j + 1] * d[j])
        f = fresnel[j]
        if sigma > 0 and j > 0:
            f = f * np.exp(-2 * k0**2 * s[j] * s[j + 1] * sigma**2)
        y = phase**2 * rho
        tau = (1 + f) * phase * tau / (1 + f * y)
        rho = (f + y) / (1 + f * y)
    return rho, tau


def reflect_transmit(wavelength, stack, angle=ANGLE, pol="s"):
    r, t = parratt(wavelength, stack, angle, pol)
    ends = np.array([stack[0][0], stack[0][-1]], complex)
    q = np.sqrt(ends - np.sin(angle)**2)
    if pol == "p":
        q = q / ends
    return abs(r)**2, abs(t)**2 * q[1].real / q[0].real


def matching_solution(wavelength, stack, angle, pol):
    """Solve all interface conditions at once as a linear system."""
    eps, thickness = np.asarray(stack[0], complex), stack[1]
    kz = 2 * np.pi / wavelength * np.sqrt(eps - np.sin(angle)**2)
    q = kz if pol == "s" else kz / eps
    d = np.concatenate(([0.0], thickness))
    m = len(eps) - 1
    # columns: down and up amplitudes of each medium, at its upper face
    full = np.zeros((2 * m, 2 * m + 2), complex)
    for j in range(m):
        e = np.exp(1j * kz[j] * d[j])
        full[2*j, 2*j:2*j+4] = [e, 1 / e, -1, -1]
        full[2*j+1, 2*j:2*j+4] = [q[j]*e, -q[j]/e, -q[j+1], q[j+1]]
    x = np.linalg.solve(full[:, 1:-1], -full[:, 0])
    return x[0], x[-1]


def mo_edges(pairs, drift):
    """Upper and lower faces of the Mo layers; periods grow with depth."""
    periods = PERIOD * (1 + drift * (np.arange(pairs) / (pairs - 1) - 0.5))
    bottom = np.cumsum(periods)
    return bottom - MO_FRACTION * periods, bottom


def sharp_stack(edges, eps_mo=EPS_MO, eps_si=EPS_SI):
    faces = np.column_stack(edges).ravel()
    eps = [1.0] + [eps_si, eps_mo] * len(edges[0]) + [eps_si]
    return np.array(eps, complex), np.diff(np.append(0.0, faces))


def mixed_eps(z, edges, sigma, eps_mo=EPS_MO, eps_si=EPS_SI):
    z = np.asarray(z)[..., None]
    share = ndtr((z - edges[0]) / sigma) - ndtr((z - edges[1]) / sigma)
    return eps_si + (eps_mo - eps_si) * share.sum(axis=-1)


def mixed_stack(edges, sigma, eps_mo=EPS_MO, eps_si=EPS_SI,
                step=0.05, slices=None):
    length = edges[1][-1] + BUFFER
    n = slices or int(np.ceil(length / step))
    z = (np.arange(n) + 0.5) * length / n
    inner = mixed_eps(z, edges, sigma, eps_mo, eps_si)
    return np.concatenate(([1.0], inner, [eps_si])), np.full(n, length / n)


def peak_and_width(reflectance):
    top = reflectance.argmax()
    assert 0 < top < len(SCAN) - 1
    width = np.sum(reflectance > reflectance[top] / 2) * (SCAN[1] - SCAN[0])
    return reflectance[top], SCAN[top], width


uniform, graded = mo_edges(PAIRS, 0.0), mo_edges(PAIRS, DRIFT)
uniform_sharp, graded_sharp = sharp_stack(uniform), sharp_stack(graded)

# Recursion against the simultaneous solution of all interface conditions
rng = np.random.default_rng(4)
random_n = rng.uniform(0.8, 1.3, 9) + 1j * rng.uniform(0, 0.05, 9)
random_stack = (np.append(1.0, random_n**2), rng.uniform(1, 6, 8))
match_error = 0.0
for stack, angle in ((graded_sharp, ANGLE), (random_stack, np.radians(40))):
    for pol in "sp":
        a = parratt(WAVELENGTH, stack, angle, pol)
        b = matching_solution(WAVELENGTH, stack, angle, pol)
        match_error = max(match_error, abs(a[0] - b[0]), abs(a[1] - b[1]))
assert match_error < 1e-10

# Energy conservation without loss
real_mo, real_si = N_MO.real**2, N_SI.real**2
lossless_sharp = sharp_stack(graded, real_mo, real_si)
lossless_mixed = mixed_stack(graded, SIGMA, real_mo, real_si)
lossless_random = (np.append(1.0, random_n.real**2), random_stack[1])
energy_error = 0.0
for stack, angle in ((lossless_sharp, ANGLE), (lossless_mixed, ANGLE),
                     (lossless_random, np.radians(40))):
    for pol in "sp":
        R, T = reflect_transmit(SCAN, stack, angle, pol)
        energy_error = max(energy_error, np.max(abs(R + T - 1)))
assert energy_error < 1e-10
R_free, T_free = reflect_transmit(WAVELENGTH, lossless_sharp)

# Continuous wave equation for the mixed graded mirror, with absorption
k0 = 2 * np.pi / WAVELENGTH
k_top = k0 * np.cos(ANGLE)
k_sub = k0 * np.sqrt(EPS_SI - np.sin(ANGLE)**2)


def wave_equation(z, y):
    eps = mixed_eps(z, graded, SIGMA)
    return [y[1], -k0**2 * (eps - np.sin(ANGLE)**2) * y[0],
            -k0**2 * eps.imag * abs(y[0])**2]


solution = solve_ivp(wave_equation, (graded[1][-1] + BUFFER, 0.0),
                     np.array([1, 1j * k_sub, 0], complex),
                     method="DOP853", rtol=1e-10, atol=1e-12, max_step=0.5)
assert solution.success
field, slope, absorbed = solution.y[:, -1]
incident = (field + slope / (1j * k_top)) / 2
R_wave = abs((field - incident) / incident)**2
A_wave = absorbed.real / (k_top * abs(incident)**2)
R_mix, T_mix = reflect_transmit(WAVELENGTH, mixed_stack(graded, SIGMA))
assert abs(R_mix - R_wave) < 2e-4  # finite slice thickness
assert abs(1 - R_mix - T_mix - A_wave) < 2e-4
slice_errors = [abs(reflect_transmit(WAVELENGTH, mixed_stack(
    graded, SIGMA, slices=n))[0] - R_wave) for n in (700, 1400)]
slice_ratio = slice_errors[0] / slice_errors[1]
assert 3.5 < slice_ratio < 4.5
R_sharp, T_sharp = reflect_transmit(WAVELENGTH, graded_sharp)

# Peak penalty of the graded mirror, and the damped-Fresnel shortcut
peak_uniform = peak_and_width(reflect_transmit(SCAN, uniform_sharp)[0])
peak_graded = peak_and_width(reflect_transmit(SCAN, graded_sharp)[0])
table = []
for sigma in (0.3, 0.5, 0.7, 0.9):
    sliced = peak_and_width(
        reflect_transmit(SCAN, mixed_stack(graded, sigma))[0])
    damped = peak_and_width(
        abs(parratt(SCAN, graded_sharp, sigma=sigma)[0])**2)
    assert abs(sliced[0] - damped[0]) < 0.01  # shortcut is approximate
    table.append((sigma, sliced[0], damped[0], sliced[1]))
assert np.all(np.diff([peak_graded[0]] + [row[1] for row in table]) < 0)

# Fourier coefficient of a mixed periodic profile, by quadrature
G = 2 * np.pi / PERIOD
w = np.exp(-G**2 * SIGMA**2 / 2)
eps_mean = MO_FRACTION * EPS_MO + (1 - MO_FRACTION) * EPS_SI
eps1 = (EPS_MO - EPS_SI) * np.sin(np.pi * MO_FRACTION) / np.pi
centre = (uniform[0][20] + uniform[1][20]) / 2
u = np.arange(400) * PERIOD / 400
samples = mixed_eps(centre + u, uniform, SIGMA)
assert abs(np.mean(samples * np.exp(-1j * G * u)) - w * eps1) < 1e-9
assert abs(np.mean(samples) - eps_mean) < 1e-9


def deep_peak(damping):
    loss = np.sqrt(eps_mean.imag**2 - (damping * eps1.imag)**2)
    return np.exp(-2 * np.arcsinh(loss / (damping * abs(eps1))))


# Closed formula against a numerical search over the two-wave detuning
for damping in (1.0, w):
    coupling = damping * eps1
    detuning = np.linspace(-2, 2, 40001) * abs(coupling)
    ratio = -(detuning + 1j * eps_mean.imag) / coupling
    root = np.sqrt(ratio**2 - 1)
    rho = np.minimum(abs(ratio + root), abs(ratio - root))
    assert abs(np.max(rho)**2 - deep_peak(damping)) < 1e-6

# Deep mirror with and without absorption, and a thin mirror
deep = mo_edges(120, 0.0)
deep_R, free_R, deep_T = [], [], []
for mixed in (False, True):
    for eps_pair, store in (((EPS_MO, EPS_SI), deep_R),
                            ((real_mo, real_si), free_R)):
        stack = (mixed_stack(deep, SIGMA, *eps_pair, step=0.1) if mixed
                 else sharp_stack(deep, *eps_pair))
        R, T = reflect_transmit(SCAN, stack)
        store.append(np.max(R))
        if store is deep_R:
            deep_T.append(T[R.argmax()])
model_R = [deep_peak(1.0), deep_peak(w)]
# The two-wave model leaves out surface matching and non-resonant waves
assert max(abs(np.array(deep_R) - model_R)) < 0.015
deep_penalty = deep_R[0] - deep_R[1]
assert abs(deep_penalty - (model_R[0] - model_R[1])) < 0.01
free_penalty = free_R[0] - free_R[1]
assert abs(free_penalty) < 1e-3 and deep_penalty > 0.02
assert max(deep_T) < 1e-3  # the deep-mirror penalty is absorption

thin = mo_edges(3, 0.0)
thin_sharp = reflect_transmit(WAVELENGTH, sharp_stack(thin))[0]
thin_mixed = reflect_transmit(WAVELENGTH, mixed_stack(thin, SIGMA))[0]
assert abs(thin_mixed / thin_sharp - w**2) < 0.03  # weak multiple reflection
assert deep_R[1] / deep_R[0] > w**2 + 0.1

# One recursion step: a single Mo layer between Si half-spaces
s_si, s_mo = (np.sqrt(e - np.sin(ANGLE)**2) for e in (EPS_SI, EPS_MO))
r_si_mo = (s_si - s_mo) / (s_si + s_mo)
mo_thickness = MO_FRACTION * PERIOD
round_trip = np.exp(2j * k0 * s_mo * mo_thickness)
one_layer = r_si_mo * (1 - round_trip) / (1 - r_si_mo**2 * round_trip)
check = parratt(WAVELENGTH, ([EPS_SI, EPS_MO, EPS_SI], [mo_thickness]))[0]
assert abs(one_layer - check) < 1e-12

print(f"Model index of Mo: {N_MO:.3f}; of Si: {N_SI:.3f}")
print(f"Mean period: {PERIOD:.1f} nm; Mo fraction: {MO_FRACTION:.1f}")
print(f"Pairs: {PAIRS}; total period drift: {100*DRIFT:.0f} %")
print(f"Top and bottom periods: {graded[1][0]:.2f}, "
      f"{graded[1][-1]-graded[1][-2]:.2f} nm")
print(f"Angle: {np.degrees(ANGLE):.1f} deg; wavelength: {WAVELENGTH} nm")
print(f"Fresnel amplitude Si to Mo (s): {r_si_mo:.5f}")
print(f"Round-trip factor, {mo_thickness:.1f} nm Mo: {round_trip:.5f}")
print(f"Amplitude of one Mo layer in Si: {one_layer:.5f}")
print(f"Largest recursion-matching difference: {match_error:.1e}")
print(f"Largest lossless |R+T-1|: {energy_error:.1e}")
print(f"Lossless graded sharp, 13.5 nm: R={R_free:.5f}, T={T_free:.5f}")
for name, p in (("Uniform", peak_uniform), ("Graded", peak_graded)):
    print(f"{name} sharp: peak R={p[0]:.4f} at {p[1]:.3f} nm, "
          f"half-peak width {p[2]:.3f} nm")
print(f"Graded sharp, 13.5 nm: R={R_sharp:.4f}, T={T_sharp:.4f}, "
      f"A={1-R_sharp-T_sharp:.4f}")
print(f"Graded mixed {SIGMA} nm, 13.5 nm: R={R_mix:.4f}, T={T_mix:.4f}, "
      f"A={1-R_mix-T_mix:.4f}")
print(f"Same from wave equation: R={R_wave:.4f}, A={A_wave:.4f}")
print(f"Slice error, 700 and 1400 slices: {slice_errors[0]:.2e}, "
      f"{slice_errors[1]:.2e}; ratio {slice_ratio:.2f}")
print("Graded mirror peaks (sliced profile; Nevot-Croce shortcut):")
for sigma, sliced, damped, place in table:
    print(f"sigma={sigma:.1f} nm: R={sliced:.4f}; {damped:.4f}; "
          f"loss={100*(peak_graded[0]-sliced):.2f} points; "
          f"peak {place:.3f} nm")
    if sigma == SIGMA:
        relative = sliced / peak_graded[0]
print(f"Peak ratio mixed/sharp, {SIGMA} nm: {relative:.4f}")
print(f"This ratio over ten reflections: {relative**10:.3f}")
print(f"G: {G:.4f} 1/nm; damping w: {w:.4f}; w squared: {w**2:.4f}")
print(f"Mean permittivity: {eps_mean:.5f}; eps1: {eps1:.5f}")
print(f"Deep mirror (120 pairs), sharp and mixed: "
      f"R={deep_R[0]:.4f}, {deep_R[1]:.4f}")
print(f"Two-wave formula, sharp and mixed: "
      f"R={model_R[0]:.4f}, {model_R[1]:.4f}")
print(f"Deep peak ratio mixed/sharp: {deep_R[1]/deep_R[0]:.4f}")
print(f"Deep mirror largest T at peak: {max(deep_T):.1e}")
print(f"Deep mirror R penalty: {deep_penalty:.4f}; "
      f"without absorption: {free_penalty:.1e}")
print(f"Three pairs, 13.5 nm: R={thin_sharp:.5f} sharp, "
      f"{thin_mixed:.5f} mixed; ratio {thin_mixed/thin_sharp:.4f}")
print("ALL CHECKS PASSED")
```

Output:

```
Model index of Mo: 0.925+0.006j; of Si: 0.999+0.002j
Mean period: 7.0 nm; Mo fraction: 0.4
Pairs: 40; total period drift: 4 %
Top and bottom periods: 6.86, 7.14 nm
Angle: 6.0 deg; wavelength: 13.5 nm
Fresnel amplitude Si to Mo (s): 0.03891-0.00227j
Round-trip factor, 2.8 nm Mo: -0.72284+0.66822j
Amplitude of one Mo layer in Si: 0.06549-0.02981j
Largest recursion-matching difference: 2.0e-15
Largest lossless |R+T-1|: 5.5e-14
Lossless graded sharp, 13.5 nm: R=0.98473, T=0.01527
Uniform sharp: peak R=0.7260 at 13.590 nm, half-peak width 0.715 nm
Graded sharp: peak R=0.7195 at 13.500 nm, half-peak width 0.760 nm
Graded sharp, 13.5 nm: R=0.7195, T=0.0103, A=0.2702
Graded mixed 0.7 nm, 13.5 nm: R=0.6522, T=0.0259, A=0.3219
Same from wave equation: R=0.6522, A=0.3218
Slice error, 700 and 1400 slices: 2.10e-03, 5.23e-04; ratio 4.01
Graded mirror peaks (sliced profile; Nevot-Croce shortcut):
sigma=0.3 nm: R=0.7081; 0.7081; loss=1.14 points; peak 13.500 nm
sigma=0.5 nm: R=0.6869; 0.6869; loss=3.26 points; peak 13.495 nm
sigma=0.7 nm: R=0.6524; 0.6524; loss=6.71 points; peak 13.490 nm
sigma=0.9 nm: R=0.6013; 0.6014; loss=11.82 points; peak 13.490 nm
Peak ratio mixed/sharp, 0.7 nm: 0.9067
This ratio over ten reflections: 0.375
G: 0.8976 1/nm; damping w: 0.8209; w squared: 0.6738
Mean permittivity: 0.94103+0.00684j; eps1: -0.04311+0.00215j
Deep mirror (120 pairs), sharp and mixed: R=0.7351, 0.6848
Two-wave formula, sharp and mixed: R=0.7411, 0.6902
Deep peak ratio mixed/sharp: 0.9316
Deep mirror largest T at peak: 2.4e-06
Deep mirror R penalty: 0.0503; without absorption: 2.3e-06
Three pairs, 13.5 nm: R=0.04259 sharp, 0.02908 mixed; ratio 0.6827
ALL CHECKS PASSED
```
